# Why implicit water alone misses part of fluoride's stabilisation

## What goes wrong

A calculation that surrounds fluoride with continuum water and nothing else can make fluoride replace water at a metal site too readily. The dissolved ion is the reactant. If its energy is too high, every exchange that consumes it looks too favourable. In the barium example below, continuum water alone gives an exchange energy of −0.555 eV. Giving the dissolved ion one explicit water, with the water count balanced, changes this to −0.391 eV. The shift of 0.164 eV is about 4% of fluoride's continuum solvation energy, but 30% of the exchange energy found with continuum water alone. This comparison gives the bound fluoride no explicit water. If bound fluoride holds a water as strongly as the free ion does, the shift vanishes.

The size depends on the cavity that separates ion from continuum, and by up to about 0.1 eV on basis and geometry, and the calculation doesn't trace it to a single cause. Both points matter in practice.

## A balanced measure of the missing part

Let $E(A)$ be the energy of species $A$ in the continuum: its electronic energy, its nuclear repulsion and the polarisation energy of the solvent. Thermal motion, zero-point energy and the work of forming the cavity are left out. Binding one explicit water to fluoride changes the energy by

$$
B_F=E(\mathrm{F^-\!\cdot H_2O})-E(\mathrm{F^-})-E(\mathrm{H_2O}).
$$

A negative $B_F$ alone doesn't show a defect specific to fluoride, because a continuum also lacks water's own hydrogen bonds. The control is

$$
B_W=E((\mathrm{H_2O})_2)-2E(\mathrm{H_2O}).
$$

Their difference is

$$
\begin{aligned}
X&=B_F-B_W\\
&=E(\mathrm{F^-\!\cdot H_2O})+E(\mathrm{H_2O})
-E(\mathrm{F^-})-E((\mathrm{H_2O})_2).
\end{aligned}
$$

One of the two water energies subtracted in $B_F$ and $B_W$ survives, with a positive sign. $X$ is therefore the energy of

$$
\mathrm{F^-+(H_2O)_2\rightarrow F^-\!\cdot H_2O+H_2O}.
$$

Both sides describe one fluoride and two waters dissolved in water. They differ in which contact is explicit. If the continuum represented the fluoride–water and water–water contacts equally well, $X$ would be near zero, apart from the thermal and cavity terms left out. A negative $X$ means that replacing the ion's first contact by continuum loses more energy than doing so for water.

There are two species on each side. Changing the common standard concentration from $c$ to $c'$ adds $RT\ln(c'/c)$ to each molar free energy, and these terms cancel. Rotational and vibrational terms need not cancel, so $X$ is not a free energy.

## What the continuum supplies

Let $V_i$ be the solute's electrostatic potential at cavity point $i$, $q_i$ the surface charge there, and $S$ the symmetric Coulomb matrix of the surface charges, including the factor $1/(4\pi\varepsilon_0)$. For relative permittivity $\varepsilon$, the conductor-like model used here minimises

$$
G(q)=q^{\mathsf T}V+\frac{1}{2f}q^{\mathsf T}Sq,
\qquad f=\frac{\varepsilon-1}{\varepsilon}.
$$

The first term is the interaction with the solute, and the second is the cost of polarising the solvent. Setting the derivative to zero gives $V+Sq/f=0$, so $q=-fS^{-1}V$. Then $q^{\mathsf T}Sq/(2f)=-q^{\mathsf T}V/2$, and

$$
E_{\mathrm{pol}}=\tfrac12q^{\mathsf T}V
=-\tfrac12 fV^{\mathsf T}S^{-1}V.
$$

Half of the attraction has paid for the polarisation.

To include this energy in the electronic problem, write $V=V_n-V_e$, where $V_n$ comes from the nuclei and $-V_e$ from the electrons. Since $S$ is symmetric, the two cross terms are equal:

$$
E_{\mathrm{pol}}=-\tfrac f2V_n^{\mathsf T}S^{-1}V_n
+fV_n^{\mathsf T}S^{-1}V_e
-\tfrac f2V_e^{\mathsf T}S^{-1}V_e.
$$

$V_e$ is linear in the electron density. The three terms are thus a constant, a one-electron term and a Coulomb-like term, and the Hartree–Fock energy remains variational. At its stationary density, the first-order response of the orbitals doesn't contribute to $dE/df$, which leaves $dE/df=E_{\mathrm{pol}}/f$. For water, a finite difference and this formula both give −0.3760 eV.

For a spherical ion of charge $-e$ whose density lies inside a cavity of radius $R$, the surface potential is $-e/(4\pi\varepsilon_0R)$ and the total surface charge is $+fe$. Half their product is the Born energy,

$$
E_{\mathrm{Born}}=-\frac{fe^2}{8\pi\varepsilon_0R}.
$$

In this limit the continuum knows the ion by its charge and radius. It has no separate information about a hydrogen bond.

## How large the effect is

The geometries were relaxed in the gas phase at RHF/6-31+G(d), until no gradient component exceeded 0.002 hartree/bohr. The energies are frozen-core MP2/6-311++G(d,p), with orbitals polarised self-consistently by the continuum. Counterpoise corrections, which remove the gain a fragment makes by borrowing its partner's basis functions, were computed in the gas phase and added to both water clusters. They are 0.104 eV for $\mathrm{F^-\!\cdot H_2O}$ and 0.062 eV for $(\mathrm{H_2O})_2$. The permittivity is 78.4, and the chosen cavity radii are 130 pm for H, 180 pm for O and 175 pm for F.

In the gas phase, $B_F=-1.059$ eV and $B_W=-0.195$ eV. The continuum changes the first by the solvation energy of the cluster minus those of its parts:

$$
-3.357-(-3.860)-(-0.319)=+0.822\ \mathrm{eV}.
$$

The sign is positive because the separate ion and water are together better solvated than the cluster. Hence

$$
B_F=-1.059+0.822=-0.237\ \mathrm{eV}.
$$

For the water dimer the change is

$$
-0.516-2(-0.319)=+0.122\ \mathrm{eV},
$$

which gives $B_W=-0.074$ eV, with the last digit taken from the unrounded energies. The balanced result is

$$
X=-0.237-(-0.074)\approx-0.164\ \mathrm{eV}
=-15.8\ \mathrm{kJ/mol}.
$$

In the gas phase $X$ is −0.863 eV. The continuum offsets 0.699 eV of this, or 81%, because it already stabilises the bare ion strongly. The remaining 19% is the part that appears when the contact is made explicit. At this cavity radius the continuum thus supplies most of the effect and misses part of it.

A coarser surface grid changes $X$ by 0.001 eV. This compares two grids built in the same way. It doesn't bound the full error of the surface construction, nor does it measure the error of MP2, the basis, the frozen geometries or the choice of cavity. Basis and geometry matter far more than the grid. With aug-cc-pVTZ on F and O and aug-cc-pVDZ on H, $X$ becomes about 0.09 eV more negative, near −0.26 eV. With geometries typical of correlated gas-phase structures, where the fluoride–proton distance is 139 pm, it becomes about 0.07 eV less negative, near −0.10 eV. The sign of $X$ survives these changes. Its digits, and the percentages derived from them, belong to the stated level of theory.

## Why it happens

### A contact inside the cavity

In the cluster, the bonding proton lies 154 pm from fluoride. Around the bare ion, the dielectric response begins at 175 pm. The explicit water thus places positive charge where the bare-ion model has no solvent. It also allows mutual polarisation, exchange repulsion and charge transfer between the two molecules. The total energy contains these effects, but they were not separated here.

The long-range limit shows what the continuum does well. Take two solutes in separate cavities, with fixed densities contained inside them. At $f=1$ the conductor screens their interaction completely. At fixed density $E_{\mathrm{pol}}$ is proportional to $f$, so for general $f$

$$
E_{\mathrm{int}}(f)=(1-f)E_{\mathrm{int}}^{\mathrm{gas}}.
$$

At a fluoride–oxygen distance of 600 pm the gas-phase interaction is −0.1854 eV. With $f=0.98724$ the formula predicts −0.0024 eV, and the full calculation gives −0.0032 eV. The small difference was not analysed. About 2% of the attraction survives at this distance, against 22% of the binding at contact. Almost all of the cluster's binding in the continuum therefore arises at separations shorter than 600 pm.

### Electron density outside the cavity

A second defect acts on the bare ion. Fluoride's electron density is diffuse, and some of it lies beyond the cavity wall. Let $n_r(r)$ be the number of electrons per unit radius. An electron at $r>R$ contributes to the surface potential in proportion to $1/r$ instead of $1/R$. Thus

$$
V(R)=-\frac{e}{4\pi\varepsilon_0R}(1-\delta),
\qquad
\delta=\int_R^\infty n_r(r)\left(1-\frac Rr\right)dr,
$$

and, because $E_{\mathrm{pol}}$ is quadratic in $V$,

$$
E_{\mathrm{pol}}=E_{\mathrm{Born}}(1-\delta)^2.
$$

The Born energy is −4.062 eV, while the computed solvation energy is −3.860 eV, a shortfall of 0.202 eV. Integrating the ion's self-consistent RHF density gives $\delta=0.016$. This mere 1.6% reduction in potential costs 0.126 eV. The remaining 0.076 eV appears in the ion's internal energy: about 0.01 eV from the distortion of the RHF density and about 0.07 eV from the change in MP2 correlation energy. This part is leakage too. The reaction potential of a spherical ion is constant inside the cavity, so only density beyond the wall can change the orbitals. The correlated density is more diffuse, with $\delta=0.027$ against 0.018 for RHF in the gas phase, and this difference accounts for the correlation part. The whole shortfall of 0.202 eV is thus due to density outside the cavity. In the more diffuse aug-cc-pVTZ basis it grows to about 0.28 eV.

Restoring this 0.202 eV to the bare ion while leaving the cluster alone would change $X$ from −0.164 to +0.038 eV, reversing its sign. Such a one-sided correction is not justified, since the cluster's density also leaks, by an amount not determined here. The leakage energies of ion and cluster enter $X$ with opposite signs and may largely cancel, so the size of the ion's own leakage doesn't tell how much of $X$ it causes. The value at 175 pm is the combined shortfall of this implicit model relative to its one-water counterpart.

The dependence on radius helps to separate the causes. Changing the fluoride radius in both the ion and the cluster gives:

| F radius | $X$ |
|---|---|
| 155 pm | −0.055 eV |
| 175 pm | −0.164 eV |
| 195 pm | −0.281 eV |

At fixed density, differentiating $\delta$ gives

$$
\frac{d\delta}{dR}=-\int_R^\infty\frac{n_r(r)}{r}\,dr<0.
$$

The term from the moving lower limit vanishes because the integrand is zero at $r=R$. Both $\delta$ and $|E_{\mathrm{Born}}|$ fall as $R$ grows, so the bare ion's shortfall also falls. Yet $X$ becomes more negative. Leakage from the bare ion can't explain that trend. At 195 pm the whole shortfall of the bare ion is about 0.096 eV, so even the one-sided correction would leave $X$ near −0.185 eV. This estimate sets aside leakage from the other species. It shows that bare-ion leakage alone can't account for $X$ at this larger radius, but it doesn't settle how the value at 175 pm divides between leakage and contact.

The trend itself means that the bare ion responds more strongly to its radius than the cluster does. A likely reason is that the explicit water covers part of the fluoride sphere, though this was not tested separately.

## What it does to a site exchange

Let M be any site that holds one water. With continuum water alone,

$$
\mathrm{M\cdot OH_2+F^-\rightarrow M\cdot F+H_2O},
$$

$$
D_0=E(\mathrm{M\cdot F})+E(\mathrm{H_2O})
-E(\mathrm{M\cdot OH_2})-E(\mathrm{F^-}).
$$

With one water on the dissolved ion, the released water can join that ion's former partner:

$$
\mathrm{M\cdot OH_2+F^-\!\cdot H_2O\rightarrow M\cdot F+(H_2O)_2},
$$

$$
D_1=E(\mathrm{M\cdot F})+E((\mathrm{H_2O})_2)
-E(\mathrm{M\cdot OH_2})-E(\mathrm{F^-\!\cdot H_2O}).
$$

Both site energies cancel on subtraction:

$$
\begin{aligned}
D_1-D_0&=E((\mathrm{H_2O})_2)-E(\mathrm{H_2O})
-E(\mathrm{F^-\!\cdot H_2O})+E(\mathrm{F^-})\\
&=-X.
\end{aligned}
$$

The shift doesn't depend on M, provided that the same site energies are used in both reactions.

For a dissolved barium ion with one ligand, $\mathrm{Ba\cdot OH_2^{2+}}$ becomes $\mathrm{BaF^+}$. Barium has a def2-SVP basis with its effective core potential and a cavity radius of 260 pm. Only the distance from barium to its ligand was optimised, with the water molecule held rigid. The result is $D_0=-0.555$ eV and

$$
D_1=-0.555+0.164=-0.391\ \mathrm{eV}.
$$

This is a minimal ion site, not a barium surface or a fully hydrated barium ion. The absolute energies also contain uncorrected basis-set superposition in the barium bonds. The shift of 0.164 eV is free of this error, because the site energies cancel, but its 30% share of $D_0$ is not. The example illustrates the correction; it doesn't give the affinity of a real interface for fluoride.

### When the bound fluoride also needs a water

$D_1$ gives an explicit water to the free fluoride but not to the bound one. If the bound fluoride is still exposed to solution, as it is in $\mathrm{BaF^+}$, the better comparison is

$$
\mathrm{M\cdot OH_2+F^-\!\cdot H_2O
\rightarrow M\cdot F\cdot H_2O+H_2O}.
$$

Call its energy $D_2$, which was not computed for barium, and define the binding of water to the bound fluoride as

$$
B_{MF}=E(\mathrm{M\cdot F\cdot H_2O})-E(\mathrm{M\cdot F})-E(\mathrm{H_2O}).
$$

Subtracting $D_0$ gives

$$
\begin{aligned}
D_2-D_0&=[E(\mathrm{M\cdot F\cdot H_2O})-E(\mathrm{M\cdot F})]\\
&\quad-[E(\mathrm{F^-\!\cdot H_2O})-E(\mathrm{F^-})]\\
&=B_{MF}-B_F.
\end{aligned}
$$

The last line follows because the same $E(\mathrm{H_2O})$ is subtracted in both binding energies. There are two useful limits:

- If bound fluoride holds its water as strongly as free fluoride does, $B_{MF}=B_F$ and the correction vanishes.
- If it holds water just as strongly as another water would, $B_{MF}=B_W$ and the correction is $-X$, here 0.164 eV.

Between these limits the correction lies between zero and 0.164 eV. If bound fluoride holds water more weakly still, the correction is larger. The defect of the continuum therefore matters most when adsorption removes fluoride's strong contact with water.

## What to do about it

Start with $B_F$ and $B_W$ at the same level of theory and with the same cavities as the interface calculation. Their difference shows whether the continuum treats fluoride and water unevenly. Keep the number of waters equal on both sides of the exchange, and compute $B_{MF}$ if the bound fluoride faces the solution.

Next, vary the fluoride radius and compare the bare ion with its Born energy. A strong radius dependence means that the correction belongs to the chosen continuum and shouldn't be transferred to another. A large shortfall can point to electron density outside the cavity, which should then be examined in the cluster as well as in the ion. Reducing the radius makes $X$ smaller: at 155 pm it is −0.055 eV. But a radius fitted to the free ion doesn't create the missing contact, and nothing in the fit ensures that it suits a fluoride partly covered by a surface.

Finally, add further waters to both sides until the exchange energy settles, sample their arrangements, and include vibrational and thermal terms before quoting a free energy. One water diagnoses the defect; it doesn't complete the hydration shell. The main values used here, with their numerical checks, are collected in the numerical output below.

## Values computed for the example and the checks

```
Relative permittivity: 78.4 (no unit)
Dielectric factor f: 0.98724 (no unit)
Cavity radius H: 130 pm
Cavity radius O: 180 pm
Cavity radius F: 175 pm
Cavity radius Ba: 260 pm
F-H distance in F-.H2O: 154.0 pm
F-O distance in F-.H2O: 253.7 pm
O-O distance in (H2O)2: 298.2 pm
Ba-F distance in BaF+: 218.7 pm
Ba-O distance in Ba.OH2(2+): 269.5 pm
Continuum solvation energy F-: -3.860 eV
Continuum solvation energy H2O: -0.319 eV
Continuum solvation energy F-.H2O: -3.357 eV
Continuum solvation energy (H2O)2: -0.516 eV
Continuum solvation energy BaF+: -3.992 eV
Continuum solvation energy Ba.OH2(2+): -10.172 eV
Born energy of F-: -4.062 eV
F- solvation minus Born energy: 0.202 eV
Counterpoise correction F-.H2O: 0.104 eV
Counterpoise correction (H2O)2: 0.062 eV
Water binding to F-, gas: -1.059 eV
Water binding to water, gas: -0.195 eV
Water binding to F-, continuum: -0.237 eV
Water binding to water, continuum: -0.074 eV
Exchange X, gas: -0.863 eV
Continuum contribution to X: 0.699 eV
Exchange X, continuum: -0.164 eV
Exchange X, continuum: -15.8 kJ/mol
Ratio X(continuum)/X(gas): 0.190 (no unit)
Ba site exchange D0, bare F-: -0.555 eV
Ba site exchange D1, F-.H2O: -0.391 eV
Shift D1-D0: 0.164 eV
X at fluoride cavity radius 155 pm: -0.055 eV
X at fluoride cavity radius 175 pm: -0.164 eV
X at fluoride cavity radius 195 pm: -0.281 eV
Ion-water energy at F-O 600 pm, gas: -0.1854 eV
Ion-water energy at F-O 600 pm, continuum: -0.0032 eV
Change of X on coarser cavity grid: 0.0010 eV
Off-centre charge energy, surface solver: -4.420 eV
Off-centre charge energy, image formula: -4.423 eV
Water dE/df, finite difference: -0.3760 eV
Water E_pol/f: -0.3760 eV
```
